**Strain relief by inclined threading edge dislocations**

The program tests the relief $\tfrac12\rho b h\tan\alpha$, where $\rho$ is the number of inclined edge lines per c-plane area, $b$ the Burgers vector length, $\alpha$ the angle to the c-axis and $h$ the height above the start of the inclination. It counts the extra half-planes met by scan lines in a random population of 60,000 dislocations and asserts agreement with the formula within 4 percent of the full relief. For the example the formula gives 0.2137 percent, and counts in two directions give 0.2146 and 0.2138 percent. The program also asserts that random lean senses give no relief within the same tolerance, that reversed senses change its sign, and that unequal shares among the axes keep the mean but make the relief anisotropic. Numerical integration of the stress of an edge dislocation below a free surface confirms that a misfit segment changes the mean in-plane stress above itself and not below. Further assertions cover the biaxial modulus, the reaction rate between lines, the relief with falling density, the local strain scatter and the yielding of the wafer. With assumed capture radii of 10 and 50 nm, reactions remove about 7.5 and 27 percent of the relief at the top, if the segments that join reacting lines are neglected and the starting density counts only lines left after pairs already within the capture radius have reacted. Straight joining segments would reduce the loss at 50 nm to about 23 percent, which the program doesn't compute.

## Check in Python

```python
# Result under test: inclined threading edge dislocations in a c-plane GaN film
# relieve the equibiaxial strain  relief(h) = rho * b * h * tan(alpha) / 2.
# rho: inclined edge lines per c-plane area; b: Burgers vector length (in plane);
# alpha: angle between line and c-axis; h: height above the start of inclination.
# Each line leans perpendicular to its b, towards its own extra half-plane.
# Lengths are in nm, elastic constants in GPa, tensile strain is positive.
import numpy as np
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(12)

# Rough typical inputs: GaN on an AlN buffer on a silicon wafer
density_cm2 = 5e9
rho = density_cm2 * 1e-14
b = 0.319
alpha_deg = 15.0
slope = np.tan(np.radians(alpha_deg))
h = 1000.0
initial_strain = -0.0030
C11, C12, C13, C33 = 390.0, 145.0, 106.0, 398.0
T_growth, T_room = 1300.0, 300.0
expansion_gap, expansion_gan = 2.0e-6, 5.6e-6
wafer_thickness, wafer_modulus = 1.0e6, 230.0

relief = rho * b * h * slope / 2


# Count the extra half-planes met by scan lines at height 0 and at a given height
def counted_relief(shares, right_share, rotation_deg, height, number=60000):
    side = np.sqrt(number / rho)
    x, y = rng.uniform(-side / 2, side / 2, (2, number))
    axis = rng.choice(3, size=number, p=shares)
    angle = np.radians(rotation_deg + 60 * axis + 180 * rng.integers(0, 2, number))
    ux, uy = np.cos(angle), np.sin(angle)
    plane_side = np.where(rng.random(number) < right_share, 1, -1)
    reach = height * slope
    half = side / 2 - reach
    scan_lines = np.linspace(-half, half, 200)
    normal_sum = shear_sum = 0.0
    for y_scan in scan_lines:
        distance = (y_scan - y) / uy
        inside = np.abs(x + distance * ux) < half
        at_bottom = (plane_side * distance > 0).astype(int)
        at_top = (plane_side * (distance - reach) > 0).astype(int)
        lost = (at_bottom - at_top) * inside
        normal_sum += b * np.sum(lost * np.abs(uy))
        shear_sum -= b * np.sum(lost * ux * np.sign(uy))
    length = len(scan_lines) * 2 * half
    return normal_sum / length, shear_sum / length


equal = [1 / 3, 1 / 3, 1 / 3]
noise = 0.04 * relief  # several standard deviations of the random count
count_a, shear_a = counted_relief(equal, 1.0, 10, h)
count_b, shear_b = counted_relief(equal, 1.0, 37, h)
count_half, _ = counted_relief(equal, 1.0, 37, h / 2)
count_random, _ = counted_relief(equal, 0.5, 10, h)
count_reversed, _ = counted_relief(equal, 0.0, 10, h)
assert abs(count_a - relief) < noise and abs(count_b - relief) < noise
assert abs(shear_a) < noise and abs(shear_b) < noise
assert abs(count_half - relief / 2) < noise
assert abs(count_random) < noise
assert abs(count_reversed + relief) < noise
unequal = [0.6, 0.2, 0.2]
uneven_x, _ = counted_relief(unequal, 1.0, 10, h)
uneven_y, _ = counted_relief(unequal, 1.0, 100, h)
assert abs((uneven_x + uneven_y) / 2 - relief) < noise
assert abs(uneven_x - uneven_y) > 5 * noise


# Edge dislocation in an infinite body, stress in units of mu*b/(2*pi*(1-nu))
def bulk_xx(x, y):
    return -y * (3 * x**2 + y**2) / (x**2 + y**2) ** 2


def bulk_yy(x, y):
    return y * (x**2 - y**2) / (x**2 + y**2) ** 2


# Same dislocation at depth "line" below a free surface, field point at "depth"
def half_space(x, depth, line):
    w = line + depth - 1j * x
    xx = bulk_xx(x, line - depth) - bulk_xx(x, -line - depth)
    yy = bulk_yy(x, line - depth) - bulk_yy(x, -line - depth)
    xx += 2 * line * (1 / w**2 - 2 * depth / w**3).real
    yy += 2 * line * (1 / w**2 + 2 * depth / w**3).real
    return xx, yy


def relaxed_length(depth):
    # line integral of stress / plane-strain modulus, in units of b
    total = 2 * quad(lambda x: half_space(x, depth, 1.0)[0], 0, np.inf, limit=300)[0]
    return total / (4 * np.pi)


assert max(abs(half_space(x, 0.0, 1.0)[1]) for x in (0.0, 0.4, 1.7, 6.0)) < 1e-12
above, below = relaxed_length(0.4), relaxed_length(1.8)
assert abs(above + 1) < 1e-5 and abs(below) < 1e-5
# force balance on every plane parallel to the surface
assert abs(quad(lambda x: half_space(x, 0.4, 1.0)[1], 0, np.inf, limit=300)[0]) < 1e-5

# Biaxial modulus from the stiffness matrix with a stress-free surface
modulus = C11 + C12 - 2 * C13**2 / C33
stiffness = np.array([[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]])
compliance = np.linalg.inv(stiffness)
assert abs(1 / (compliance[0, 0] + compliance[0, 1]) - modulus) < 1e-9 * modulus

# Reactions: opposite b annihilate (2 lines lost), b at 120 degrees fuse (1 lost)
rate_factor = 2 / 3 + 1 / np.sqrt(3)  # d(rho)/dz = -rate_factor*radius*slope*rho^2
pairs, box, radius_test = 2000000, 700.0, 50.0
first, second = rng.integers(0, 6, (2, pairs))
gap = (first - second) % 6
lost_lines = np.select([gap == 3, (gap == 2) | (gap == 4)], [2, 1], 0)
keep = lost_lines > 0
a1, a2 = first[keep] * np.pi / 3, second[keep] * np.pi / 3
vx = (np.cos(a1) - np.cos(a2)) * slope * h
vy = (np.sin(a1) - np.sin(a2)) * slope * h
px, py = rng.uniform(-box, box, (2, keep.sum()))
t = np.clip(-(px * vx + py * vy) / (vx**2 + vy**2), 0, 1)
hit = (np.hypot(px + t * vx, py + t * vy) < radius_test)
hit &= np.hypot(px, py) > radius_test
counted_rate = 0.5 * np.sum(lost_lines[keep] * hit) / pairs * (2 * box) ** 2 / h
assert abs(counted_rate / (rate_factor * radius_test * slope) - 1) < 0.04


def depleted(radius):
    loss = rate_factor * radius * slope
    top_density = rho / (1 + loss * rho * h)
    top_relief = b * slope / 2 * np.log(1 + loss * rho * h) / loss
    run = solve_ivp(lambda z, s: [-loss * rho * s[0] ** 2, s[0] / h],
                    (0, h), [1.0, 0.0], rtol=1e-9, atol=1e-11)
    assert abs(run.y[0, -1] * rho / top_density - 1) < 1e-6
    assert abs(run.y[1, -1] * relief / top_relief - 1) < 1e-6
    return top_density, top_relief


# Scatter of the local biaxial strain around the mean (bulk lines along c)
nu = C12 / (C11 + C12)
stress_scale = (C11 - C12) / 2 * b / (2 * np.pi * (1 - nu))
inner, outer = 1.0, 1 / np.sqrt(rho)
scatter = stress_scale / (C11 + C12) * np.sqrt(np.pi * rho * np.log(outer / inner))


def ring(log_r):
    r = np.exp(log_r)
    th = np.linspace(0, 2 * np.pi, 64, endpoint=False)
    x, y = r * np.cos(th), r * np.sin(th)
    strain = stress_scale * (bulk_xx(x, y) + bulk_yy(x, y)) / (2 * (C11 + C12))
    return 2 * np.pi * r**2 * np.mean(strain**2)


scatter_direct = np.sqrt(rho * quad(ring, np.log(inner), np.log(outer))[0])
assert abs(scatter_direct / scatter - 1) < 1e-6

# Yielding of the wafer: force and moment balance of the film-wafer plate
nodes, weights = np.polynomial.legendre.leggauss(6)
y_wafer = nodes * wafer_thickness / 2
z_film = (nodes + 1) * h / 2
y_all = np.concatenate([y_wafer, wafer_thickness / 2 + z_film])
stiff = np.concatenate([weights * wafer_thickness / 2 * wafer_modulus,
                        weights * h / 2 * modulus])
eigen = np.concatenate([0 * y_wafer, relief * z_film / h])
balance = np.array([[stiff.sum(), (stiff * y_all).sum()],
                    [(stiff * y_all).sum(), (stiff * y_all**2).sum()]])
load = -np.array([(stiff * eigen).sum(), (stiff * eigen * y_all).sum()])
stretch, curvature = np.linalg.solve(balance, load)
wafer_share = -(stretch + curvature * (wafer_thickness / 2 + h)) / relief
wafer_estimate = 2 * modulus * h / (wafer_modulus * wafer_thickness)
assert abs(wafer_share / wafer_estimate - 1) < 0.03  # film is thin, not negligible

remaining = initial_strain + relief
zero_height = 2 * abs(initial_strain) / (rho * b * slope)
count_at_zero, _ = counted_relief(equal, 1.0, 37, zero_height)
assert abs(initial_strain + count_at_zero) < 0.04 * abs(initial_strain)
thermal = expansion_gap * (T_growth - T_room)

print(f"dislocation density: {density_cm2:.1e} cm^-2")
print(f"Burgers vector length: {b:.3f} nm")
print(f"inclination: {alpha_deg:.1f} degrees, tangent {slope:.4f}")
print(f"film height: {h:.0f} nm")
print(f"sideways shift of a line: {h * slope:.1f} nm")
print(f"misfit length per area: {rho * h * slope:.5f} nm^-1")
print(f"relief at the top, formula: {100 * relief:.4f} percent")
print(f"relief counted, direction 1: {100 * count_a:.4f} percent")
print(f"relief counted, direction 2: {100 * count_b:.4f} percent")
print(f"shear counted, direction 1: {100 * shear_a:.4f} percent")
print(f"relief counted at half height: {100 * count_half:.4f} percent")
print(f"relief counted, random senses: {100 * count_random:.4f} percent")
print(f"relief counted, reversed senses: {100 * count_reversed:.4f} percent")
print(f"shares 0.6/0.2/0.2, along x: {100 * uneven_x:.4f} percent")
print(f"shares 0.6/0.2/0.2, along y: {100 * uneven_y:.4f} percent")
print(f"half-space length change above segment: {above:.5f} b")
print(f"half-space length change below segment: {abs(below):.5f} b")
print(f"relief averaged over the film: {100 * relief / 2:.4f} percent")
print(f"initial strain: {100 * initial_strain:.3f} percent")
print(f"remaining strain at the top: {100 * remaining:.4f} percent")
print(f"height of zero strain: {zero_height:.0f} nm")
print(f"C11, C12, C13, C33: {C11:.0f}, {C12:.0f}, {C13:.0f}, {C33:.0f} GPa")
print(f"biaxial modulus: {modulus:.1f} GPa")
print(f"stress change at the top: {modulus * relief:.3f} GPa")
print(f"remaining stress at the top: {modulus * remaining:.3f} GPa")
print(f"reaction rate factor: {rate_factor:.4f} (no unit)")
for radius in (10.0, 50.0):
    top_density, top_relief = depleted(radius)
    print(f"capture radius {radius:.0f} nm, top density: {top_density * 1e14:.2e} cm^-2")
    print(f"capture radius {radius:.0f} nm, top relief: {100 * top_relief:.4f} percent")
    print(f"capture radius {radius:.0f} nm, relief lost: "
          f"{100 * (1 - top_relief / relief):.1f} percent of relief")
print(f"scatter cutoffs: {inner:.1f} nm and {outer:.1f} nm")
print(f"rms local strain scatter: {100 * scatter:.4f} percent")
print(f"growth and room temperature: {T_growth:.0f} K and {T_room:.0f} K")
print(f"expansion difference to silicon: {expansion_gap:.1e} K^-1")
print(f"thermal strain on cooling: {100 * thermal:.3f} percent")
print(f"strain at the top after cooling: {100 * (remaining + thermal):.4f} percent")
print(f"GaN expansion coefficient: {expansion_gan:.1e} K^-1")
print(f"thermal change of b: {100 * expansion_gan * (T_growth - T_room):.2f} percent of b")
print(f"wafer thickness: {wafer_thickness:.1e} nm, modulus {wafer_modulus:.0f} GPa")
print(f"wafer yielding: {100 * wafer_share:.2f} percent of relief")
print("no test failed")
```

Printed output:

```
dislocation density: 5.0e+09 cm^-2
Burgers vector length: 0.319 nm
inclination: 15.0 degrees, tangent 0.2679
film height: 1000 nm
sideways shift of a line: 267.9 nm
misfit length per area: 0.01340 nm^-1
relief at the top, formula: 0.2137 percent
relief counted, direction 1: 0.2146 percent
relief counted, direction 2: 0.2138 percent
shear counted, direction 1: 0.0003 percent
relief counted at half height: 0.1062 percent
relief counted, random senses: -0.0011 percent
relief counted, reversed senses: -0.2140 percent
shares 0.6/0.2/0.2, along x: 0.1340 percent
shares 0.6/0.2/0.2, along y: 0.2928 percent
half-space length change above segment: -1.00000 b
half-space length change below segment: 0.00000 b
relief averaged over the film: 0.1068 percent
initial strain: -0.300 percent
remaining strain at the top: -0.0863 percent
height of zero strain: 1404 nm
C11, C12, C13, C33: 390, 145, 106, 398 GPa
biaxial modulus: 478.5 GPa
stress change at the top: 1.023 GPa
remaining stress at the top: -0.413 GPa
reaction rate factor: 1.2440 (no unit)
capture radius 10 nm, top density: 4.29e+09 cm^-2
capture radius 10 nm, top relief: 0.1976 percent
capture radius 10 nm, relief lost: 7.5 percent of relief
capture radius 50 nm, top density: 2.73e+09 cm^-2
capture radius 50 nm, top relief: 0.1554 percent
capture radius 50 nm, relief lost: 27.3 percent of relief
scatter cutoffs: 1.0 nm and 141.4 nm
rms local strain scatter: 0.0445 percent
growth and room temperature: 1300 K and 300 K
expansion difference to silicon: 2.0e-06 K^-1
thermal strain on cooling: 0.200 percent
strain at the top after cooling: 0.1137 percent
GaN expansion coefficient: 5.6e-06 K^-1
thermal change of b: 0.56 percent of b
wafer thickness: 1.0e+06 nm, modulus 230 GPa
wafer yielding: 0.41 percent of relief
no test failed
```
